# The Mølmer–Sørensen Gate: Exact Magnus Propagator, Closed Loops and Detuning Condition: verification in Python

```python
"""Molmer-Sorensen gate: two spins, one oscillator mode, bichromatic drive.
Result under test, for H/hbar = (W/2) S (a^dag e^{-i d t} + a e^{i d t}):
  U = exp[S(alpha a^dag - alpha^* a)] exp(-i Phi S^2)
  alpha = (W/2d)(e^{-i d t} - 1),  Phi = (W^2/4d^2)(d t - sin d t)
W: sideband Rabi frequency, d: detuning from the sideband,
S = sigma_y1 + sigma_y2. Loops close at T = 2 pi K/|d|; the gate is maximally
entangling when |d| = 2 W sqrt(K/(2m+1)). Tests use W = 1;
the example uses rad/us and us. Spin basis: e = (1,0), g = (0,1).
"""
import numpy as np
from scipy import constants as const, sparse
from scipy.integrate import quad, dblquad, cumulative_trapezoid
from scipy.linalg import expm

PI = np.pi
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
I2 = np.eye(2)
S = np.kron(sy, I2) + np.kron(I2, sy)
SX = np.kron(sx, I2) + np.kron(I2, sx)
target = np.array([1j, 0, 0, 1]) / np.sqrt(2)      # (gg + i ee)/sqrt 2


def lower(N):
    return np.diag(np.sqrt(np.arange(1, N)), 1).astype(complex)


def alpha_of(W, d, t):
    return W / (2 * d) * (np.exp(-1j * d * t) - 1)


def phi_of(W, d, t):
    return W**2 / (4 * d**2) * (d * t - np.sin(d * t))


def thermal(nbar, count):
    p = (nbar / (nbar + 1.0)) ** np.arange(count)
    return p / p.sum()


def fidelity(alpha, phi, nbar):
    x = abs(alpha)**2 * (nbar + 0.5)
    return (3 / 8 + np.exp(-16 * x) / 8
            + np.exp(-4 * x) * np.cos(4 * (phi - PI / 8)) / 2)


def magnus_U(d, t, N):
    a = lower(N)
    al = alpha_of(1, d, t)
    D = expm(np.kron(S, al * a.conj().T - np.conj(al) * a))
    return D @ np.kron(expm(-1j * phi_of(1, d, t) * S @ S), np.eye(N))


def rotating_frame_U(d, t, N):
    """Exact propagator by diagonalizing the static rotating-frame H."""
    a = lower(N)
    n = np.arange(N)
    H = 0.5 * np.kron(S, a + a.conj().T) - d * np.kron(np.eye(4), np.diag(n))
    E, V = np.linalg.eigh(H)
    R = np.tile(np.exp(-1j * d * t * n), 4)
    return R[:, None] * ((V * np.exp(-1j * E * t)) @ V.conj().T)


# --- Magnus integrals against quadrature, and the phase-space area
d0, t0 = 1.7, 2.3
re = quad(lambda t: -0.5 * np.sin(d0 * t), 0, t0)[0]
im = quad(lambda t: -0.5 * np.cos(d0 * t), 0, t0)[0]
assert abs(re + 1j * im - alpha_of(1, d0, t0)) < 1e-10
double = dblquad(lambda t2, t1: 0.25 * np.sin(d0 * (t1 - t2)),
                 0, t0, 0, lambda t1: t1)[0]
assert abs(double - phi_of(1, d0, t0)) < 1e-9
loop = alpha_of(1, d0, np.linspace(0, 2 * PI / d0, 4001))
area = 0.5 * np.sum(np.imag(np.conj(loop[:-1]) * loop[1:]))
assert abs(phi_of(1, d0, 2 * PI / d0) + 2 * area) < 1e-5

# --- nested commutator vanishes; a carrier along sigma_x spoils this
N = 12
a = lower(N)
keep = np.concatenate([s * N + np.arange(N - 4) for s in range(4)])


def nested(carrier):
    hs = []
    for t in (0.2, 0.9, 1.7):
        x = a.conj().T * np.exp(-1j * d0 * t) + a * np.exp(1j * d0 * t)
        hs.append(0.5 * np.kron(S, x) + carrier * np.kron(SX, np.eye(N)))
    c = hs[0] @ hs[1] - hs[1] @ hs[0]
    c = c @ hs[2] - hs[2] @ c
    return np.max(np.abs(c[np.ix_(keep, keep)]))


nest_ms, nest_carrier = nested(0.0), nested(0.3)
assert nest_ms < 1e-11 and nest_carrier > 1e-2

# --- direct integration of the Schroedinger equation (d = 2 W, K = 1)
N, ncol, steps, mid_step = 45, 16, 2000, 740
dg = 2.0
T1 = 2 * PI / dg
a = lower(N)
up = sparse.csr_matrix(0.5 * np.kron(S, a.conj().T))
down = sparse.csr_matrix(0.5 * np.kron(S, a))
cols = np.concatenate([s * N + np.arange(ncol) for s in range(4)])


def rate(t, Y):
    p = np.exp(-1j * dg * t)
    return -1j * (p * (up @ Y) + np.conj(p) * (down @ Y))


Y = np.eye(4 * N, dtype=complex)[:, cols]
h = T1 / steps
for k in range(steps):
    t = k * h
    k1 = rate(t, Y)
    k2 = rate(t + h / 2, Y + h / 2 * k1)
    k3 = rate(t + h / 2, Y + h / 2 * k2)
    k4 = rate(t + h, Y + h * k3)
    Y = Y + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    if k + 1 == mid_step:
        Ymid = Y.copy()
tmid = mid_step * h
err_mid = np.max(np.abs(Ymid - magnus_U(dg, tmid, N)[:, cols]))
err_end = np.max(np.abs(Y - magnus_U(dg, T1, N)[:, cols]))
assert err_mid < 1e-5 and err_end < 1e-5
assert np.max(np.abs(Ymid - rotating_frame_U(dg, tmid, N)[:, cols])) < 1e-5


def numeric_fidelity(Z, nbar):
    psi = Z[:, 3 * ncol:].reshape(4, N, ncol)
    amp = np.einsum('s,snk->nk', target.conj(), psi)
    return np.sum(np.abs(amp)**2, axis=0) @ thermal(nbar, ncol)


for nb in (0.0, 0.5):
    f = fidelity(alpha_of(1, dg, tmid), phi_of(1, dg, tmid), nb)
    assert abs(numeric_fidelity(Ymid, nb) - f) < 1e-5
    assert abs(numeric_fidelity(Y, nb) - 1) < 1e-5
assert numeric_fidelity(Ymid, 0.0) - numeric_fidelity(Ymid, 0.5) > 0.01


# --- gate condition from entanglement of the computed spin state
def concurrence(d, K, n0, N=40):
    U = rotating_frame_U(d, 2 * PI * K / abs(d), N)
    psi = U[:, 3 * N + n0].reshape(4, N)
    rho = psi @ psi.conj().T
    assert abs(np.trace(rho @ rho).real - 1) < 1e-7    # spins are pure
    r1 = np.einsum('ikjk->ij', rho.reshape(2, 2, 2, 2))
    return np.sqrt(max(0, 2 * (1 - np.trace(r1 @ r1).real)))


for K, m, sign in ((1, 0, 1), (2, 0, 1), (3, 0, 1), (1, 1, 1), (1, 0, -1)):
    d = sign * 2 * np.sqrt(K / (2 * m + 1))
    for n0 in (0, 3):
        assert abs(concurrence(d, K, n0) - 1) < 1e-6
conc_off = concurrence(2.5, 1, 3)
assert abs(conc_off - abs(np.sin(4 * phi_of(1, 2.5, 2 * PI / 2.5)))) < 1e-6
assert conc_off < 0.95


# --- heating law against a master equation for one spin coherence
def heated_coherence(s1, s2, gamma, N=28, steps=800):
    a = lower(N)
    ad = a.conj().T
    M = ad @ a + a @ ad

    def f(t, r):
        x = 0.5 * (ad * np.exp(-1j * dg * t) + a * np.exp(1j * dg * t))
        return (-1j * (s1 * x @ r - s2 * r @ x)
                + gamma * (a @ r @ ad + ad @ r @ a - 0.5 * (M @ r + r @ M)))
    r = np.zeros((N, N), complex)
    r[1, 1] = 1
    h = T1 / steps
    for k in range(steps):
        t = k * h
        k1 = f(t, r)
        k2 = f(t + h / 2, r + h / 2 * k1)
        k3 = f(t + h / 2, r + h / 2 * k2)
        k4 = f(t + h, r + h * k3)
        r = r + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    return np.trace(r)


for s1, s2 in ((2, 0), (2, -2)):
    law = np.exp(-1j * PI / 8 * (s1**2 - s2**2) - 0.1 * (s1 - s2)**2 / 8)
    assert abs(heated_coherence(s1, s2, 0.1 / T1) - law) < 1e-4

# --- two-ion axial modes from the potential: frequency ratio sqrt 3
pot = lambda z: 0.5 * (z[0]**2 + z[1]**2) + 1 / abs(z[0] - z[1])
z0 = np.array([1, -1]) * 2**(1 / 3) / 2
e = 1e-3 * np.eye(2)
hess = np.array([[(pot(z0 + e[i] + e[j]) - pot(z0 + e[i] - e[j])
                   - pot(z0 - e[i] + e[j]) + pot(z0 - e[i] - e[j])) / 4e-6
                  for j in range(2)] for i in range(2)])
mode_ratio = np.sqrt(np.linalg.eigvalsh(hess))
assert np.allclose(mode_ratio, [1, np.sqrt(3)], atol=1e-4)

# --- worked example: two calcium-40 ions, rough typical values
kHz = 2 * PI * 1e-3                                   # rad/us per kHz
wavelength_nm, mass_u, nu_kHz, delta_kHz = 729.0, 40.0, 1200.0, 10.0
cold, warm = 0.05, 2.0
heating_per_s, lifetime_s = 10.0, 1.0                 # rough inputs
nu, delta = nu_kHz * kHz, delta_kHz * kHz
mu = nu + delta
x0 = np.sqrt(const.hbar / (2 * mass_u * const.atomic_mass * nu * 1e6))
eta = 2 * PI / (wavelength_nm * 1e-9) * x0 / np.sqrt(2)
Ws = delta / 2
Omega = Ws / eta
T = 2 * PI / delta


def phase_factor_matrix(eta, N):
    a = lower(N)
    q, V = np.linalg.eigh(a + a.conj().T)
    return (V * np.exp(1j * eta * q)) @ V.conj().T


def full_infidelity(phase, nbars, carrier=True, steps=400, N=50, nmax=30):
    """All orders in eta, carrier and counter-rotating terms kept.
    With carrier=False every even order in eta is dropped, carrier included."""
    jp = np.zeros((3, 3))
    jp[0, 1] = jp[1, 2] = np.sqrt(2)                  # ee, symmetric, gg
    E = phase_factor_matrix(eta, N)
    if not carrier:
        E = (E - E.conj().T) / 2
    V = np.kron(jp, E)
    lam, Q = np.linalg.eigh(Omega * (V + V.conj().T))
    Qh = Q.conj().T.copy()
    h = 2 * PI / mu / steps
    half = np.tile(np.exp(-0.5j * nu * h * np.arange(N)), 3)[:, None]
    U = np.eye(3 * N, dtype=complex)
    for k in range(steps):
        c = np.cos(mu * (k + 0.5) * h + phase)
        U = half * (Q @ (np.exp(-1j * lam * c * h)[:, None]
                         * (Qh @ (half * U))))
    U = np.linalg.matrix_power(U, round(mu / delta))
    psi = U[:, 2 * N:2 * N + nmax].reshape(3, N, nmax)
    amp = (-1j * psi[0] + psi[2]) / np.sqrt(2)
    F = np.sum(np.abs(amp)**2, axis=0)
    return [1 - F @ thermal(nb, nmax) for nb in nbars]


full_cold, full_warm = full_infidelity(0.0, (cold, warm))
coarse = full_infidelity(0.0, (cold, warm), steps=200)
assert np.allclose(coarse, [full_cold, full_warm], atol=1e-5)
tilt_cold = full_infidelity(PI / 2, (cold,))[0]
no_carrier = full_infidelity(PI / 2, (cold,), carrier=False)[0]
tilt = 2 * Omega / mu
assert full_cold < full_warm < 0.01
assert abs(tilt_cold / np.sin(tilt)**2 - 1) < 0.1
assert no_carrier < 0.1 * tilt_cold


def mode_response(W, omega):
    """Displacement size and S^2 phase without rotating-wave step."""
    t = np.linspace(0, T, 121 * 400 + 1)
    f = W * np.cos(mu * t)
    G = cumulative_trapezoid(f * np.exp(-1j * omega * t), t, initial=0)
    ph = -np.trapezoid(f * np.imag(np.exp(1j * omega * t) * G), t) \
        if hasattr(np, 'trapezoid') else \
        -np.trapz(f * np.imag(np.exp(1j * omega * t) * G), t)
    return abs(G[-1]), ph


com_disp, com_phase = mode_response(Ws, nu)
assert com_disp < 1e-4 and abs(com_phase / (PI / 8) - 1) < 0.01
eta_st = eta / np.sqrt(mode_ratio[1])
st_disp, st_phase = mode_response(eta_st * Omega, mode_ratio[1] * nu)
st_phase_loss = np.sin(2 * st_phase)**2
st_disp_loss = 1 - fidelity(st_disp, PI / 8, warm)
dw = np.real(np.diag(phase_factor_matrix(eta_st, 60)))[:40]
st_dw_loss = np.sin(PI / 4 * (dw**2 - 1))**2 @ thermal(warm, 40)
y = heating_per_s * 1e-6 * T / 8
heat_loss = 1 - (3 / 8 + np.exp(-16 * y) / 8 + np.exp(-4 * y) / 2)
assert abs(heat_loss / (heating_per_s * 1e-6 * T / 2) - 1) < 0.01

print(f"propagator error, t = {tmid/T1:.2f} T: {err_mid:.1e}")
print(f"propagator error, t = T: {err_end:.1e}")
print(f"nested commutator, gate H (W=1): {nest_ms:.1e}")
print(f"nested commutator, with carrier 0.3: {nest_carrier:.2f}")
print(f"concurrence at d = 2.5 W, K = 1: {conc_off:.4f}")
print(f"wavelength: {wavelength_nm:.0f} nm; ion mass: {mass_u:.0f} u")
print(f"mode frequency nu/2pi: {nu_kHz:.0f} kHz")
print(f"detuning delta/2pi: {delta_kHz:.1f} kHz")
print(f"tone offset mu/2pi: {mu/kHz:.0f} kHz")
print(f"single-ion zero-point length: {x0*1e9:.2f} nm")
print(f"Lamb-Dicke parameter eta: {eta:.4f}")
print(f"sideband Rabi frequency/2pi: {Ws/kHz:.2f} kHz")
print(f"carrier Rabi frequency/2pi: {Omega/kHz:.1f} kHz")
print(f"gate time T: {T:.1f} us")
print(f"loop radius in alpha: {Ws/(2*delta):.4f}")
print(f"largest displacement, S = 2: {2*Ws/delta:.3f}")
print(f"loop area in alpha plane: {PI*(Ws/(2*delta))**2:.5f}")
print(f"phase Phi(T): {phi_of(Ws, delta, T):.5f} rad")
for nb in (cold, warm):
    for frac in (0.5, 1.0, 1.01):
        F = fidelity(alpha_of(Ws, delta, frac * T),
                     phi_of(Ws, delta, frac * T), nb)
        print(f"model fidelity, nbar {nb:.2f}, t = {frac:.2f} T: {F:.5f}")
for K in (1, 2, 4):
    dK = 2 * np.sqrt(K) * Ws
    print(f"K = {K}: delta/2pi {dK/kHz:.2f} kHz, T {2*PI*K/dK:.1f} us,"
          f" radius {Ws/(2*dK):.4f}")
print(f"full-drive infidelity, phase 0, nbar {cold}: {full_cold:.2e}")
print(f"full-drive infidelity, phase 0, nbar {warm}: {full_warm:.2e}")
print(f"full-drive infidelity, phase pi/2, nbar {cold}: {tilt_cold:.2e}")
print(f"same with even orders in eta removed: {no_carrier:.2e}")
print(f"axis tilt 2 Omega/mu: {tilt:.4f} rad")
print(f"tilt estimate sin^2: {np.sin(tilt)**2:.2e}")
print(f"stretch mode frequency/2pi: {mode_ratio[1]*nu_kHz:.0f} kHz")
print(f"stretch Lamb-Dicke parameter: {eta_st:.4f}")
print(f"stretch mode phase: {st_phase:.5f} rad")
print(f"stretch phase infidelity if sole angle error: {st_phase_loss:.1e}")
print(f"stretch residual displacement: {st_disp:.5f}")
print(f"stretch displacement infidelity, nbar {warm}: {st_disp_loss:.1e}")
print(f"stretch coupling-loss infidelity if sole angle error, nbar {warm}: {st_dw_loss:.1e}")
print(f"heating rate (rough input): {heating_per_s:.0f} quanta/s")
print(f"heating infidelity: {heat_loss:.1e}")
print(f"upper-level lifetime (rough input): {lifetime_s:.0f} s")
print(f"decay probability, upper bound: {2*T*1e-6/lifetime_s:.1e}")
print("checks complete")
```

Output:

```
propagator error, t = 0.37 T: 1.7e-10
propagator error, t = T: 6.6e-10
nested commutator, gate H (W=1): 9.8e-15
nested commutator, with carrier 0.3: 4.70
concurrence at d = 2.5 W, K = 1: 0.8443
wavelength: 729 nm; ion mass: 40 u
mode frequency nu/2pi: 1200 kHz
detuning delta/2pi: 10.0 kHz
tone offset mu/2pi: 1210 kHz
single-ion zero-point length: 10.26 nm
Lamb-Dicke parameter eta: 0.0625
sideband Rabi frequency/2pi: 5.00 kHz
carrier Rabi frequency/2pi: 80.0 kHz
gate time T: 100.0 us
loop radius in alpha: 0.2500
largest displacement, S = 2: 1.000
loop area in alpha plane: 0.19635
phase Phi(T): 0.39270 rad
model fidelity, nbar 0.05, t = 0.50 T: 0.59283
model fidelity, nbar 0.05, t = 1.00 T: 1.00000
model fidelity, nbar 0.05, t = 1.01 T: 0.99946
model fidelity, nbar 2.00, t = 0.50 T: 0.40403
model fidelity, nbar 2.00, t = 1.00 T: 1.00000
model fidelity, nbar 2.00, t = 1.01 T: 0.99754
K = 1: delta/2pi 10.00 kHz, T 100.0 us, radius 0.2500
K = 2: delta/2pi 14.14 kHz, T 141.4 us, radius 0.1768
K = 4: delta/2pi 20.00 kHz, T 200.0 us, radius 0.1250
full-drive infidelity, phase 0, nbar 0.05: 1.70e-04
full-drive infidelity, phase 0, nbar 2.0: 8.49e-04
full-drive infidelity, phase pi/2, nbar 0.05: 1.71e-02
same with even orders in eta removed: 1.01e-04
axis tilt 2 Omega/mu: 0.1322 rad
tilt estimate sin^2: 1.74e-02
stretch mode frequency/2pi: 2078 kHz
stretch Lamb-Dicke parameter: 0.0475
stretch mode phase: -0.00331 rad
stretch phase infidelity if sole angle error: 4.4e-05
stretch residual displacement: 0.00257
stretch displacement infidelity, nbar 2.0: 6.6e-05
stretch coupling-loss infidelity if sole angle error, nbar 2.0: 1.5e-04
heating rate (rough input): 10 quanta/s
heating infidelity: 5.0e-04
upper-level lifetime (rough input): 1 s
decay probability, upper bound: 2.0e-04
checks complete
```
